The local time exponent of bias instability with Gaussian capture barriers

**Problem.** A p-channel transistor with a thin SiO₂ interlayer under HfO₂ is held at negative gate bias at 398 K. Hole traps in the interlayer, all empty at first, capture holes and shift the threshold voltage by ΔV. A trap with capture barrier E has the capture time

τ = τ₀ exp(E/kT),

with the same attempt time τ₀ for all traps. The barriers follow a Gaussian density g(E) with mean m and standard deviation s = 0.3 eV. Emission during stress is neglected, and every trapped hole contributes equally to ΔV. The barrier probed at time t is defined as

E_p = kT ln(t/τ₀).

(a) Find the local time exponent n = d ln|ΔV|/d ln t at the moment when E_p lies one standard deviation below m. Treat all traps with E < E_p as filled and all others as empty.

(b) Can the shift after ten years be extrapolated with this exponent?

(c) How much does the finite width of the capture front change n?

For (b), take m = 1.3 eV and τ₀ = 10⁻¹⁰ s.

**A tempting solution**

Near the probed barrier, the Gaussian can be replaced by an exponential. Its logarithmic slope is

d ln g/dE = −(E − m)/s²,

which equals 1/s at E = m − s. So g(E) ≈ g(E_p) exp[(E − E_p)/s], and the filled fraction is

F = ∫ g(E_p) exp[(E − E_p)/s] dE = s g(E_p), with E from −∞ to E_p.

As E_p advances, F grows as exp(E_p/s). Since E_p = kT ln(t/τ₀), this is a power law in time:

F ∝ t^(kT/s), n = kT/s = 0.034297 eV / 0.3 eV = 0.114.

**Where it fails**

The exponent is the rate of filling divided by the amount already filled:

n = (dF/d ln t)/F.

The rate depends on the density at E_p alone, where the exponential and the Gaussian agree. The amount filled depends on all lower barriers, where they do not. With u = (E − m)/s, the logarithm of the Gaussian is −u²/2 plus a constant. Its tangent at u = −1 is −1/2 + (u + 1) plus the same constant. The difference is

−u²/2 − [−1/2 + (u + 1)] = −(u² + 2u + 1)/2 = −(u + 1)²/2.

The Gaussian therefore equals the exponential times exp[−(u + 1)²/2], and lies below it at every barrier except E_p. The exponential gives a filled fraction s g(E_p) = 0.242, while the Gaussian has only 0.159 of its traps below E_p. The denominator was too large, so the exponent came out too small.

**Solution of (a)**

Let φ(z) = exp(−z²/2)/√(2π) be the normal density, Φ(z) its integral from −∞ to z, and

z = (E_p − m)/s.

The filled fraction is F = Φ(z), and |ΔV| = V_max Φ(z), where V_max is the shift with all traps filled. This constant drops out of the logarithmic derivative. From the definition of E_p, dE_p/d ln t = kT, so dz/d ln t = kT/s. The chain rule gives

n = (1/Φ)(dΦ/dz)(dz/d ln t) = (kT/s) h(z), h(z) = φ(z)/Φ(z).

At z = −1,

h = 0.24197/0.15866 = 1.525,

n = 0.1143 × 1.525 = 0.174.

The factor 1.525 is the ratio of the two filled fractions found above.

Two limits show when the tempting argument works. At general z < 0 the tangent exponential has slope |z|/s, so that argument gives n = kT|z|/s. Far below the mean, this agrees with the sharp-front result. To see it, compare Φ with φ/|z| = −φ/z. Both vanish as z → −∞, and their derivatives are φ and φ(1 + 1/z²), using φ′ = −zφ. The ratio of the derivatives tends to 1, hence Φ → φ/|z| and h → |z|. At the mean, by contrast, the tangent is flat and would give n = 0, whereas the correct value is

n = (kT/s)√(2/π) = 0.091.

The far-tail limit cannot be carried to arbitrarily early times. With y = t/τ, one trap has filling probability 1 − e^(−y) and logarithmic slope y e^(−y)/(1 − e^(−y)). This is at most 1, because e^y ≥ 1 + y. No sum over such traps can have an exponent above 1, so the sharp front must fail before kT|z|/s reaches 1. For the numbers of this problem that point, z = −8.75, is out of reach: with m = 1.3 eV the barrier is already zero at z = −4.33, where the sharp front gives 0.52 and first-order kinetics 0.50.

**Solution of (b)**

The exponent changes as the front advances. Differentiating h with φ′ = −zφ and Φ′ = φ,

h′ = −zφ/Φ − φ²/Φ² = −h(z + h),

dn/d ln t = (kT/s)² h′ = −(kT/s) n (z + h).

The sign follows from z + h = (zΦ + φ)/Φ. The numerator vanishes as z → −∞ and has derivative Φ + zφ − zφ = Φ > 0, so it is positive at every finite z. In this model n falls steadily, ln|ΔV| is concave in ln t, and a power law fitted as a tangent lies above the true curve at all other times.

The drift matters over a few decades. One decade of time moves z by 0.263. The exponent is 0.199 one decade before the chosen moment and 0.151 one decade after it. An error of a factor of ten in τ₀, with m and the stress time held fixed, has the same effect.

The chosen moment has E_p = 1.0 eV, so

ln(t₁/τ₀) = 1.0/0.034297 = 29.16, t₁ = 460 s.

At ten years under the same bias and temperature,

z = −1 + (kT/s) ln(10 years/t₁) = 0.536, Φ(z) = 0.704.

The tangent power law gives instead

0.159 × (10 years/t₁)^0.174 = 1.65.

This is more than all the traps there are, so the extrapolation is not allowed.

To express this as a voltage, treat the trapped holes as a sheet of density N at distance x from the channel, in a dielectric of equivalent SiO₂ thickness d. Holding the channel state fixed requires a gate-voltage change equal in size to the sheet charge times its distance from the gate, divided by the permittivity:

V_max = qN(d − x)/(3.9 ε₀).

With N = 2 × 10¹² cm⁻², d = 1.2 nm and x = 0.5 nm, V_max = 65 mV. The shift is 10.3 mV at 460 s. At ten years the model gives 46 mV and the tangent 107 mV.

**Solution of (c)**

First-order capture fills a trap with probability 1 − exp(−t/τ). This is also the probability that a random number X with density e^(−X), X > 0, is smaller than t/τ. Since t/τ = exp[(E_p − E)/kT], taking logarithms turns X < t/τ into

E + kT ln X < E_p.

The finite front thus acts as a random addition kT ln X to each barrier, independent of E. The average of X^a is Γ(1 + a), and

ln Γ(1 + a) = −γa + (π²/12)a² + …, γ = 0.5772.

The coefficient of a is the mean of ln X, and that of a²/2 is its variance. The mean is −γ and the variance π²/6. The sum E + kT ln X therefore has

mean m − γkT, variance s′² = s² + π²(kT)²/6.

If the sum is approximated by a Gaussian with these moments, the formula of (a) applies with

s′ = 0.3032 eV, z′ = (E_p − m + γkT)/s′ = −0.924,

n ≈ (kT/s′) h(z′) = 0.1657.

Numerical integration of the first-order kinetics over the Gaussian barriers gives 0.1655, which is 5.1% below the sharp-front value. Most of the change comes from the shifted mean. To first order in kT/s it raises z by γkT/s, and the relative change of n is

(h′/h) γkT/s = −(z + h) γkT/s = −3.5%.

The broadening enters at second order. The answer to (a) thus belongs to the sharp front; the same definition of E_p with full kinetics gives 0.166.

**Comparison with a real gate stack**

The parameters are rough typical values for negative-bias stress, and measured exponents lie roughly between 0.1 and 0.25. If 1.0 V drops across the dielectric, the field in the interlayer is 1.0 V/1.2 nm = 8.3 MV/cm. This is an accelerated stress, not far below the breakdown fields of thin SiO₂, which lie roughly above 10 MV/cm.

Among the effects compared in this section, the largest change in n at 460 s comes from charge lost before the measurement, when the delay is as long as 1 s. Let S(E) be the probability that a filled trap with capture barrier E still holds its hole after the stress is interrupted. The rate of filling is then weighted by S(E_p), and the filled amount by the average of S over the filled traps:

n_measured = n S(E_p)/⟨S⟩.

Suppose that emission barriers scatter about the capture barriers with a standard deviation of 0.2 eV, that τ₀ is the same, and that emission also has a sharp front. Traps with low capture barriers then tend to empty first, so S(E_p) > ⟨S⟩ and the apparent exponent rises. By numerical integration, a delay of 1 ms leaves 88% of the charge and gives n = 0.195. A delay of 1 s leaves 60% and gives 0.247. With first-order kinetics for both capture and emission, these exponents become 0.185 and 0.233, to be compared with 0.166.

The other effects are smaller. Each is taken separately, with the remaining parameters held fixed:

- **Emission during stress.** If the filled state lies 0.1 eV below the empty one, the ratio of emission to capture rates is exp(−0.1 eV/kT) = 0.054. The full-kinetics exponent changes from 0.1655 to 0.1650.
- **Tunnelling depth.** Capture times contain a factor exp(2κx). For a 4.5 eV hole barrier and a mass of 0.4 electron masses, κ = 6.87 nm⁻¹. A depth deviation of 0.15 nm acts as a barrier spread 2κkT × 0.15 nm = 0.071 eV, added to s in quadrature. If every hole still contributes equally to ΔV, n becomes 0.167; weighting each hole by d − x, so that holes farther from the channel count less, lowers it to 0.163.
- **Trapped charge.** It lowers the field between channel and traps by |ΔV|/d. If the barrier takes up the whole potential change, it rises by x|ΔV|/d. Solved self-consistently, with the smaller shift that results, this rise is 4.2 meV at 460 s and n = 0.172.
- **New defects.** If 20% of the shift came from newly created defects with exponent 0.25, the total would have n = 0.8 × 0.174 + 0.2 × 0.25 = 0.189.

Temperature also moves the front. At 328 K and the same stress time, z = −1.59 and n = 0.190: the smaller kT is outweighed by the larger h(z). The exponent at fixed time is therefore not proportional to temperature.

Finally, n describes an average over many traps. A transistor of 100 nm × 30 nm would have about 9.5 filled traps at 460 s, with a Poisson scatter of 32% in this number between devices. The shift scatters more, because single holes in small devices do not contribute equally: for exponentially distributed steps the scatter is √(2/9.5) = 46%. A single such device fills in steps and does not follow the smooth curve.

Numerical values quoted here were computed with a short program.
